# When a spherical quantum dot binds a particle: the critical depth: verification in Python

```python
"""
Result under test: a uniform-mass particle in a spherical well of depth V and
radius R has a bound state only if V > Vc = pi^2 hbar^2 / (8 m R^2).
Symbols: c = hbar^2/(2m), x0 = R sqrt(V/c), x = R times inside wave number,
Eb = binding energy below the barrier edge, q = inside mass / barrier mass.
Energies are in meV and lengths in nm, except in dimensionless threshold tests.
Thresholds and energies are checked by diagonalizing discretized Hamiltonians.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh


def analytic_level(radius, depth, c):
    """Return Eb, x and outside probability of the lowest s level, or None."""
    x0 = radius * np.sqrt(depth / c)
    if x0 <= np.pi / 2:
        return None
    x = brentq(lambda y: np.sin(y) - y / x0, np.pi / 2, min(x0, np.pi),
               xtol=1e-14)
    kappa_radius = np.sqrt(x0**2 - x**2)
    outside = (x / x0)**2 / (1 + kappa_radius)
    return c * kappa_radius**2 / radius**2, x, outside


def radial_states(radius, depth, c, length, cells, l=0, q=1.0,
                  count=1, extra=None):
    """Finite-volume radial Hamiltonian, zero wave function at r = length."""
    h = radius / cells
    n = int(round(length / h))
    face = h * np.arange(n + 1)
    r = (face[1:] + face[:-1]) / 2
    volume = np.diff(face**3) / (3 * h)
    mass = np.where(r < radius, 1.0, 1 / q)
    link = c * face[1:-1]**2 * 2 / (mass[1:] + mass[:-1]) / h**2
    diagonal = np.zeros(n)
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[-1] += 2 * c * face[-1]**2 / (mass[-1] * h**2)
    diagonal = (diagonal + c * l * (l + 1) / mass) / volume
    diagonal += np.where(r < radius, -depth, 0.0)
    if extra is not None:
        diagonal += extra(r, h)
    off = -link / np.sqrt(volume[1:] * volume[:-1])
    energy, vector = eigh_tridiagonal(diagonal, off, select='i',
                                      select_range=(0, count - 1))
    return energy, vector, r


def mass_threshold(q):
    """Critical x for mass ratio q."""
    return brentq(lambda x: x / np.tan(x) - 1 + q, 1e-6, np.pi - 1e-6)


def corrected_level(radius, depth, c, q, gap=np.inf):
    """Eb with a mass jump and, for finite gap, two-band inside dispersion."""
    def mismatch(binding):
        kinetic = depth - binding
        factor = 1 + kinetic / gap
        x = radius * np.sqrt(kinetic * factor / c)
        kappa = np.sqrt(binding / (c * q))
        return x / np.tan(x) - 1 + q * factor * (1 + kappa * radius)
    return brentq(mismatch, 1e-9, depth - 1e-6)


def spheroid_binding(a_rho, a_z, depth, c, length=18.0, h=0.125):
    """Lowest even axial state on a cylindrical grid."""
    n = int(round(length / h))
    mid = h * (np.arange(n) + 0.5)
    rho_off = -h * np.arange(1, n) / np.sqrt(mid[1:] * mid[:-1]) / h**2
    t_rho = diags([rho_off, np.full(n, 2 / h**2), rho_off], [-1, 0, 1])
    z_diag = np.full(n, 2 / h**2)
    z_diag[0] = 1 / h**2
    z_off = np.full(n - 1, -1 / h**2)
    t_z = diags([z_off, z_diag, z_off], [-1, 0, 1])
    fraction = np.zeros((n, n))
    shifts = h * ((np.arange(6) + 0.5) / 6 - 0.5)
    for dr in shifts:
        for dz in shifts:
            fraction += (((mid + dr)[:, None] / a_rho)**2
                         + ((mid + dz)[None, :] / a_z)**2 < 1)
    fraction /= len(shifts)**2
    one = identity(n)
    hamiltonian = c * (kron(t_rho, one) + kron(one, t_z))
    hamiltonian = (hamiltonian - diags(depth * fraction.ravel())).tocsc()
    start = np.exp(-(mid[:, None] + mid[None, :]) / a_rho).ravel()
    value = eigsh(hamiltonian, k=1, sigma=-depth, which='LM', v0=start,
                  return_eigenvectors=False)
    return -value[0]


# Rough typical inputs for a GaAs dot in AlGaAs.
radius, depth = 4.0, 250.0
mass_in, mass_out = 0.067, 0.092
gap, permittivity, temperature = 1420.0, 12.9, 300.0
q = mass_in / mass_out
c = const.hbar**2 / (2 * mass_in * const.m_e) / const.e * 1e21
critical_depth = (const.pi * const.hbar)**2 / (
    8 * mass_in * const.m_e * (radius * 1e-9)**2) / const.e * 1e3
critical_radius = np.pi / 2 * np.sqrt(c / depth)

# Bracket thresholds in a large but finite box, which raises them slightly.
x_mass = mass_threshold(q)
for l, index, x_critical, ratio in [(0, 0, np.pi / 2, 1.0),
                                    (1, 0, np.pi, 1.0),
                                    (0, 1, 3 * np.pi / 2, 1.0),
                                    (0, 0, x_mass, q)]:
    below = radial_states(1, 0.99 * x_critical**2, 1, 60, 40, l, ratio,
                          index + 1)[0][index]
    above = radial_states(1, 1.04 * x_critical**2, 1, 60, 40, l, ratio,
                          index + 1)[0][index]
    assert below > 0 > above

# Energy and outside probability from the Hamiltonian.
binding, x, outside = analytic_level(radius, depth, c)
energy, vector, r = radial_states(radius, depth, c, 40, 200)
grid_binding = -energy[0]
grid_outside = np.sum(vector[r > radius, 0]**2)
assert abs(grid_binding - binding) < 0.05
assert abs(grid_outside - outside) < 1e-3

# The weak-binding law must improve in proportion to the excess depth.
weak_rows = []
for excess in (0.1, 0.01, 0.001):
    exact, _, weak_out = analytic_level(1, np.pi**2 / 4 * (1 + excess), 1)
    law = np.pi**2 / 16 * np.pi**2 / 4 * excess**2
    assert abs(exact / law - 1) < excess
    weak_rows.append((excess, exact / law, weak_out))
assert weak_rows[0][2] < weak_rows[1][2] < weak_rows[2][2]
assert weak_rows[2][2] > 0.99

# Mass jump and nonparabolicity.
jump_binding = corrected_level(radius, depth, c, q)
band_binding = corrected_level(radius, depth, c, q, gap)
jump_grid = -radial_states(radius, depth, c, 40, 200, q=q)[0][0]
factor = 1 + (depth - band_binding) / gap
band_grid = -radial_states(radius, depth, c / factor, 40, 200,
                           q=q * factor)[0][0]
assert abs(jump_grid - jump_binding) < 0.05
assert abs(band_grid - band_binding) < 0.05
jump_radius = x_mass * np.sqrt(c / depth)
edge_factor = 1 + depth / gap
x_band = mass_threshold(q * edge_factor)
band_radius = x_band * np.sqrt(c / (edge_factor * depth))

# Shape: the grid must first reproduce the sphere.
sphere_grid = spheroid_binding(radius, radius, depth, c)
assert abs(sphere_grid - binding) < 0.5
a_rho = radius * 2**(1 / 3)
a_z = a_rho / 2
flat_binding = spheroid_binding(a_rho, a_z, depth, c)

# Attraction by a hole with the ground-state density of a hard-wall sphere.
coulomb = const.e / (4 * np.pi * const.epsilon_0 * permittivity) * 1e12


def hole_attraction(dot_radius):
    def potential(r, h):
        charge = np.where(r < dot_radius,
                          2 / dot_radius * np.sin(np.pi * r / dot_radius)**2,
                          0.0) * h
        outer = np.sum(charge / r) - np.cumsum(charge / r)
        return -coulomb * (np.cumsum(charge) / r + outer)
    return potential


hole_binding = -radial_states(radius, depth, c, 60, 200,
                              extra=hole_attraction(radius))[0][0]
small_radius = 2.0
small_plain = radial_states(small_radius, depth, c, 60, 200)[0][0]
small_hole = -radial_states(small_radius, depth, c, 60, 200,
                            extra=hole_attraction(small_radius))[0][0]
assert analytic_level(small_radius, depth, c) is None
assert small_plain > 0 and small_hole > 0
thermal = const.k * temperature / const.e * 1e3

print(f"Dot radius: {radius:.2f} nm")
print(f"Well depth: {depth:.1f} meV")
print(f"Inside mass: {mass_in:.3f} electron masses")
print(f"Barrier mass: {mass_out:.3f} electron masses")
print(f"GaAs gap used: {gap:.0f} meV")
print(f"Relative permittivity: {permittivity:.1f}")
print(f"hbar^2/(2m): {c:.2f} meV nm^2")
print(f"Critical depth at this radius: {critical_depth:.2f} meV")
print(f"Depth / critical depth: {depth / critical_depth:.4f}")
print(f"Critical radius at this depth: {critical_radius:.3f} nm")
print(f"Radius for first p level: {2 * critical_radius:.3f} nm")
print(f"Radius for second s level: {3 * critical_radius:.3f} nm")
print(f"x0: {radius * np.sqrt(depth / c):.4f}")
print(f"x at bound level: {x:.4f}")
print(f"kappa R: {radius * np.sqrt(binding / c):.4f}")
print(f"Binding energy, formula: {binding:.2f} meV")
print(f"Binding energy, radial grid: {grid_binding:.2f} meV")
print(f"Energy above well bottom: {depth - binding:.2f} meV")
print(f"Outside probability, formula: {outside:.4f}")
print(f"Outside probability, radial grid: {grid_outside:.4f}")
print("Radius (nm), binding (meV), outside probability:")
for size in (2.0, 2.5, 3.0, 3.5, 4.0, 4.5):
    state = analytic_level(size, depth, c)
    if state is None:
        print(f"  {size:.1f}, no bound state")
    else:
        print(f"  {size:.1f}, {state[0]:.3f}, {state[2]:.4f}")
print("Excess V/Vc-1, exact Eb / weak law, outside probability:")
for excess, ratio, weak_out in weak_rows:
    print(f"  {excess:.3f}, {ratio:.5f}, {weak_out:.5f}")
print(f"Inside / barrier mass: {q:.4f}")
print(f"Critical x with mass jump: {x_mass:.4f}")
print(f"Critical radius with mass jump: {jump_radius:.3f} nm")
print(f"Binding with mass jump: {jump_binding:.2f} meV")
print(f"Critical radius, jump + nonparabolic: {band_radius:.3f} nm")
print(f"Binding, jump + nonparabolic: {band_binding:.2f} meV")
print(f"Sphere binding on cylindrical grid: {sphere_grid:.2f} meV")
print(f"Spheroid base semiaxis: {a_rho:.3f} nm")
print(f"Spheroid vertical semiaxis: {a_z:.3f} nm")
print(f"Spheroid binding, uniform mass: {flat_binding:.1f} meV")
print(f"Binding with fixed hole, uniform mass: {hole_binding:.1f} meV")
print(f"Fixed-hole binding at {small_radius:.1f} nm: {small_hole:.1f} meV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy: {thermal:.2f} meV")
print(f"Binding / thermal energy: {binding / thermal:.2f}")
print("OK")
```

Printed output:

```
Dot radius: 4.00 nm
Well depth: 250.0 meV
Inside mass: 0.067 electron masses
Barrier mass: 0.092 electron masses
GaAs gap used: 1420 meV
Relative permittivity: 12.9
hbar^2/(2m): 568.65 meV nm^2
Critical depth at this radius: 87.69 meV
Depth / critical depth: 2.8508
Critical radius at this depth: 2.369 nm
Radius for first p level: 4.738 nm
Radius for second s level: 7.107 nm
x0: 2.6522
x at bound level: 2.1780
kappa R: 1.5134
Binding energy, formula: 81.40 meV
Binding energy, radial grid: 81.40 meV
Energy above well bottom: 168.60 meV
Outside probability, formula: 0.2683
Outside probability, radial grid: 0.2683
Radius (nm), binding (meV), outside probability:
  2.0, no bound state
  2.5, 1.651, 0.8755
  3.0, 24.497, 0.5559
  3.5, 54.065, 0.3769
  4.0, 81.399, 0.2683
  4.5, 104.704, 0.1983
Excess V/Vc-1, exact Eb / weak law, outside probability:
  0.100, 0.93202, 0.88890
  0.010, 0.99272, 0.98780
  0.001, 0.99927, 0.99877
Inside / barrier mass: 0.7283
Critical x with mass jump: 1.3758
Critical radius with mass jump: 2.075 nm
Binding with mass jump: 97.21 meV
Critical radius, jump + nonparabolic: 2.050 nm
Binding, jump + nonparabolic: 101.57 meV
Sphere binding on cylindrical grid: 81.42 meV
Spheroid base semiaxis: 5.040 nm
Spheroid vertical semiaxis: 2.520 nm
Spheroid binding, uniform mass: 72.4 meV
Binding with fixed hole, uniform mass: 119.2 meV
Fixed-hole binding at 2.0 nm: 13.8 meV
Temperature: 300 K
Thermal energy: 25.85 meV
Binding / thermal energy: 3.15
OK
```
